# Standard Error of Simulated Range Straggling and Profile Kurtosis: test program

```python
# Result under test: for N independent, equally weighted ion depths z,
# the sample standard deviation s has relative standard error
#     SE(s)/sigma = sqrt((kappa - 1)/(4 N))   for large N,
# where sigma^2 is the depth variance and kappa = mu4/sigma^4 is the
# full kurtosis (3 for a Gaussian). Depths are in nm.
# Core-tail profile: fraction 1-f Gaussian (R, w); fraction f at R plus
# an exponential depth of mean L. Two-peak profile: Gaussians of equal
# width w at R and R+D, the deeper one holding the fraction f.
from fractions import Fraction
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

rng = np.random.default_rng(271828)
R, w, f, L = 85.0, 30.0, 0.05, 80.0
D, f_large = 120.0, 0.40
N = 10000
target = 0.01


def relative_error(kappa, n):
    return np.sqrt((kappa - 1) / (4 * n))


def core_tail_formula(fraction):
    a1 = fraction * L
    a2 = (1 - fraction) * w**2 + 2 * fraction * L**2
    a3 = 6 * fraction * L**3
    a4 = 3 * (1 - fraction) * w**4 + 24 * fraction * L**4
    variance = a2 - a1**2
    mu4 = a4 - 4 * a1 * a3 + 6 * a1**2 * a2 - 3 * a1**4
    return R + a1, np.sqrt(variance), mu4 / variance**2


nodes, node_weights = np.polynomial.legendre.leggauss(400)


def piece(density, low, high):
    z = (high - low) * nodes / 2 + (high + low) / 2
    return z, density(z) * node_weights * (high - low) / 2


def gaussian(z, centre):
    return np.exp(-((z - centre) / w)**2 / 2) / (w * np.sqrt(2 * np.pi))


def quadrature_moments(pieces):
    z = np.concatenate([p[0] for p in pieces])
    mass = np.concatenate([p[1] for p in pieces])
    mass = mass / mass.sum()
    mean = mass @ z
    variance = mass @ (z - mean)**2
    return mean, np.sqrt(variance), mass @ (z - mean)**4 / variance**2


def core_tail_pieces(low=R - 10 * w, high=R + 60 * L):
    core = piece(lambda z: (1 - f) * gaussian(z, R), low, R + 10 * w)
    tail = piece(lambda z: f * np.exp(-(z - R) / L) / L, R, high)
    return [core, tail]


def two_peak_quadrature(fraction):
    shallow = piece(lambda z: (1 - fraction) * gaussian(z, R),
                    R - 10 * w, R + 10 * w)
    deep = piece(lambda z: fraction * gaussian(z, R + D),
                 R + D - 10 * w, R + D + 10 * w)
    return quadrature_moments([shallow, deep])


# Exact variance of s^2, by listing every sample of four depths
values = [Fraction(0), Fraction(1), Fraction(4)]
probs = [Fraction(9, 20), Fraction(9, 20), Fraction(1, 10)]
mean_d = sum(p * x for p, x in zip(probs, values))
var_d = sum(p * (x - mean_d)**2 for p, x in zip(probs, values))
mu4_d = sum(p * (x - mean_d)**4 for p, x in zip(probs, values))
n_small = 4
first = second = Fraction(0)
for choice in product(range(3), repeat=n_small):
    probability = Fraction(1)
    for i in choice:
        probability *= probs[i]
    sample = [values[i] for i in choice]
    average = sum(sample) / n_small
    s2 = sum((x - average)**2 for x in sample) / (n_small - 1)
    first += probability * s2
    second += probability * s2**2
var_s2_listed = second - first**2
var_s2_formula = (mu4_d - var_d**2 * Fraction(n_small - 3, n_small - 1)) / n_small
assert first == var_d
assert var_s2_listed == var_s2_formula

# Exact mean and standard deviation of s from multinomial counts
kappa_d = float(mu4_d / var_d**2)
sigma_d = np.sqrt(float(var_d))


def exact_discrete(n):
    i, j = np.meshgrid(np.arange(n + 1), np.arange(n + 1), indexing="ij")
    keep = i + j <= n
    counts = np.array([i[keep], j[keep], n - i[keep] - j[keep]], dtype=float)
    x = np.array([float(v) for v in values])
    p = np.array([float(v) for v in probs])
    log_prob = gammaln(n + 1) - gammaln(counts + 1).sum(axis=0) + np.log(p) @ counts
    prob = np.exp(log_prob)
    prob /= prob.sum()
    average = x @ counts / n
    s2 = (counts * (x[:, None] - average)**2).sum(axis=0) / (n - 1)
    s = np.sqrt(s2)
    mean_s = prob @ s
    return mean_s / sigma_d, np.sqrt(prob @ (s - mean_s)**2) / sigma_d


mean_100, error_100 = exact_discrete(100)
mean_400, error_400 = exact_discrete(400)
ratio_100 = error_100 / relative_error(kappa_d, 100)
ratio_400 = error_400 / relative_error(kappa_d, 400)
assert abs(ratio_400 - 1) < 0.02
assert abs(ratio_400 - 1) < 0.4 * abs(ratio_100 - 1)
bias_exact = mean_400 - 1
bias_formula = -(kappa_d - 1) / (8 * 400)
assert abs(bias_exact / bias_formula - 1) < 0.03


# Gaussian depths: s follows a scaled chi distribution exactly
def gaussian_exact_error(n):
    mean_ratio = np.sqrt(2 / (n - 1)) * np.exp(gammaln(n / 2) - gammaln((n - 1) / 2))
    return np.sqrt(1 - mean_ratio**2)


gaussian_ratios = {n: gaussian_exact_error(n) * np.sqrt(2 * n)
                   for n in (10, 100, N)}
assert abs(gaussian_ratios[N] - 1) < 2e-4
assert abs(gaussian_ratios[100] - 1) < 0.2 * abs(gaussian_ratios[10] - 1)

# Profile moments: closed forms against integrals over the density
mean, sigma, kappa = core_tail_formula(f)
assert np.allclose(quadrature_moments(core_tail_pieces()),
                   (mean, sigma, kappa), rtol=1e-8)
tail_z, tail_mass = core_tail_pieces()[1]
tail_share = (tail_mass @ ((tail_z - mean)**2 - sigma**2)**2
              / ((kappa - 1) * sigma**4))
assert tail_share > 0.9

pq = f_large * (1 - f_large)
sigma_two = np.sqrt(w**2 + pq * D**2)
kappa_two = 3 + pq * (1 - 6 * pq) * D**4 / sigma_two**4
_, sigma_two_q, kappa_two_q = two_peak_quadrature(f_large)
assert np.allclose([sigma_two, kappa_two], [sigma_two_q, kappa_two_q], rtol=1e-8)
crossing = brentq(lambda x: two_peak_quadrature(x)[2] - 3, 0.05, 0.40)
assert abs(crossing - (1 - 1 / np.sqrt(3)) / 2) < 1e-7


# Repeated Monte Carlo runs
def draw_core_tail(n):
    k = rng.binomial(n, f)
    return np.concatenate([rng.normal(R, w, n - k), R + rng.exponential(L, k)])


def draw_two_peak(n):
    k = rng.binomial(n, f_large)
    return np.concatenate([rng.normal(R, w, n - k), rng.normal(R + D, w, k)])


def repeat_runs(draw, n, runs):
    s = np.empty(runs)
    sample_kappa = np.empty(runs)
    for run in range(runs):
        z = draw(n)
        z -= z.mean()
        squares = z * z
        m2 = squares.mean()
        s[run] = np.sqrt(m2 * n / (n - 1))
        sample_kappa[run] = (squares @ squares) / n / m2**2
    return s, sample_kappa


runs_main, runs_target, runs_two = 4000, 1000, 2000
predicted = relative_error(kappa, N)
s_runs, kappa_runs = repeat_runs(draw_core_tail, N, runs_main)
observed = s_runs.std(ddof=1) / sigma
# Tolerances are over four standard errors of the observed scatter
assert abs(observed / predicted - 1) < 0.06

plug_in = s_runs * relative_error(kappa_runs, N)
gaussian_se = s_runs / np.sqrt(2 * N)
cover_plug = np.mean(np.abs(s_runs - sigma) < 1.96 * plug_in)
cover_gauss = np.mean(np.abs(s_runs - sigma) < 1.96 * gaussian_se)
median_plug = np.median(plug_in) / (sigma * predicted)
assert cover_plug > 0.88
assert cover_gauss < 0.60

n_gauss = int(np.ceil(2 / (4 * target**2) - 1e-9))
n_target = int(np.ceil((kappa - 1) / (4 * target**2)))
s_target, _ = repeat_runs(draw_core_tail, n_target, runs_target)
observed_target = s_target.std(ddof=1) / sigma
assert abs(observed_target / target - 1) < 0.11

s_two, _ = repeat_runs(draw_two_peak, N, runs_two)
observed_two = s_two.std(ddof=1) / sigma_two
predicted_two = relative_error(kappa_two, N)
assert abs(observed_two / predicted_two - 1) < 0.08
assert observed_two < 1 / np.sqrt(2 * N)

# Neglected effects: rough cobalt-in-silicon estimates
energy = 1.0e5             # eV
ion_mass = 58.93           # atomic mass units
z_ion, z_target = 27, 14
atom_density = 50.0        # silicon atoms per nm^3, rounded
dose_cm2 = 1.0e12
dose = dose_cm2 * 1e-14    # ions per nm^2
displacement_energy = 15.0  # eV, rough
sputter_yield = 2.0        # atoms per ion, rough
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9


def electronic_loss(e):
    velocity = np.sqrt(2 * e * const.e / (ion_mass * const.atomic_mass))
    velocity /= const.alpha * const.c
    charge = z_ion**(7 / 6) * z_target / (z_ion**(2 / 3) + z_target**(2 / 3))**1.5
    return atom_density * 8 * np.pi * hartree * bohr**2 * charge * velocity


loss = electronic_loss(energy)
max_depth = quad(lambda e: 1 / electronic_loss(e), 0, energy)[0]
assert abs(max_depth / (2 * energy / loss) - 1) < 1e-6
surface_pieces = core_tail_pieces(low=0.0)
surface_loss = 1 - sum(p[1].sum() for p in surface_pieces)
_, sigma_surface, kappa_surface = quadrature_moments(surface_pieces)
_, sigma_cut, kappa_cut = quadrature_moments(core_tail_pieces(high=max_depth))
_, sigma_less, kappa_less = core_tail_formula(0.9 * f)
displaced = 0.8 * energy / (2 * displacement_energy)
damage_fraction = displaced * dose / (atom_density * 2 * R)
recession = sputter_yield * dose / atom_density

print(f"Exact Var(s^2), three-value law, N=4: {float(var_s2_listed):.6f}")
print(f"Three-value law kurtosis: {kappa_d:.4f}")
print(f"Exact/asymptotic SE, N=100 and 400: {ratio_100:.4f}, {ratio_400:.4f}")
print(f"Relative bias at N=400, exact: {bias_exact:.6f}")
print(f"Relative bias at N=400, formula: {bias_formula:.6f}")
for n, ratio in gaussian_ratios.items():
    print(f"Gaussian exact SE times sqrt(2N)/sigma, N={n}: {ratio:.5f}")
print(f"Core centre R and width w: {R:.1f}, {w:.1f} nm")
print(f"Channelled fraction f: {f:.3f}; tail length L: {L:.1f} nm")
print(f"Core-tail mean depth: {mean:.3f} nm")
print(f"Core-tail straggling sigma: {sigma:.3f} nm")
print(f"Core-tail kurtosis: {kappa:.3f}")
print(f"Channelled share of error variance: {100*tail_share:.2f} %")
print(f"Ions per main run: {N}; number of runs: {runs_main}")
print(f"Gaussian-formula relative SE: {100/np.sqrt(2*N):.3f} %")
print(f"Kurtosis-formula relative SE: {100*predicted:.3f} %")
print(f"Observed relative SE: {100*observed:.3f} %")
print(f"Kurtosis-formula absolute SE: {sigma*predicted:.3f} nm")
print(f"SE ratio to Gaussian formula: {predicted*np.sqrt(2*N):.3f}")
print(f"Median plug-in SE / predicted SE: {median_plug:.3f}")
print(f"Nominal 95% coverage, plug-in: {100*cover_plug:.1f} %")
print(f"Nominal 95% coverage, Gaussian formula: {100*cover_gauss:.1f} %")
print(f"Ions for 1% error, Gaussian: {n_gauss}")
print(f"Ions for 1% error, core-tail: {n_target}")
print(f"Observed SE at that core-tail N: {100*observed_target:.3f} %"
      f" ({runs_target} runs)")
print(f"Two-peak separation: {D:.1f} nm; deep fraction: {f_large:.2f}")
print(f"Two-peak sigma: {sigma_two:.3f} nm; kurtosis: {kappa_two:.4f}")
print(f"Two-peak relative SE, formula: {100*predicted_two:.3f} %")
print(f"Two-peak relative SE, observed: {100*observed_two:.3f} %"
      f" ({runs_two} runs)")
print(f"Two-peak fraction where kurtosis is 3: {crossing:.5f}")
print(f"Cobalt energy: {energy/1000:.0f} keV; dose: {dose_cm2:.1e} cm^-2")
print(f"Rough electronic energy loss: {loss:.1f} eV/nm")
print(f"Rough greatest channelled depth: {max_depth:.1f} nm")
print(f"With depth limit: sigma {sigma_cut:.3f} nm, kurtosis {kappa_cut:.3f}")
print(f"With depth limit: relative SE {100*relative_error(kappa_cut,N):.3f} %")
print(f"Profile fraction beyond surface: {100*surface_loss:.3f} %")
print(f"With surface loss: sigma {sigma_surface:.3f} nm,"
      f" kurtosis {kappa_surface:.3f}")
print(f"With surface loss: relative SE {100*relative_error(kappa_surface,N):.3f} %")
print(f"With 10% fewer channelled: sigma {sigma_less:.3f} nm,"
      f" kurtosis {kappa_less:.3f}")
print(f"With 10% fewer channelled: relative SE"
      f" {100*relative_error(kappa_less,N):.3f} %")
print(f"Rough displacement energy: {displacement_energy:.1f} eV")
print(f"Upper displaced atoms per ion: {displaced:.0f}")
print(f"Displaced fraction over depth 2R: {100*damage_fraction:.3f} %")
print(f"Rough sputter yield: {sputter_yield:.1f} atoms/ion")
print(f"Sputter recession: {recession:.2e} nm")
print("all assertions hold")
```

Output:

```
Exact Var(s^2), three-value law, N=4: 2.373328
Three-value law kurtosis: 5.7204
Exact/asymptotic SE, N=100 and 400: 1.0207, 1.0050
Relative bias at N=400, exact: -0.001491
Relative bias at N=400, formula: -0.001475
Gaussian exact SE times sqrt(2N)/sigma, N=10: 1.03859
Gaussian exact SE times sqrt(2N)/sigma, N=100: 1.00376
Gaussian exact SE times sqrt(2N)/sigma, N=10000: 1.00004
Core centre R and width w: 85.0, 30.0 nm
Channelled fraction f: 0.050; tail length L: 80.0 nm
Core-tail mean depth: 89.000 nm
Core-tail straggling sigma: 38.458 nm
Core-tail kurtosis: 22.467
Channelled share of error variance: 95.96 %
Ions per main run: 10000; number of runs: 4000
Gaussian-formula relative SE: 0.707 %
Kurtosis-formula relative SE: 2.317 %
Observed relative SE: 2.275 %
Kurtosis-formula absolute SE: 0.891 nm
SE ratio to Gaussian formula: 3.276
Median plug-in SE / predicted SE: 0.965
Nominal 95% coverage, plug-in: 94.0 %
Nominal 95% coverage, Gaussian formula: 46.8 %
Ions for 1% error, Gaussian: 5000
Ions for 1% error, core-tail: 53668
Observed SE at that core-tail N: 0.989 % (1000 runs)
Two-peak separation: 120.0 nm; deep fraction: 0.40
Two-peak sigma: 66.000 nm; kurtosis: 1.8460
Two-peak relative SE, formula: 0.460 %
Two-peak relative SE, observed: 0.457 % (2000 runs)
Two-peak fraction where kurtosis is 3: 0.21132
Cobalt energy: 100 keV; dose: 1.0e+12 cm^-2
Rough electronic energy loss: 287.8 eV/nm
Rough greatest channelled depth: 695.0 nm
With depth limit: sigma 38.307 nm, kurtosis 20.078
With depth limit: relative SE 2.184 %
Profile fraction beyond surface: 0.219 %
With surface loss: sigma 38.224 nm, kurtosis 22.919
With surface loss: relative SE 2.341 %
With 10% fewer channelled: sigma 37.717 nm, kurtosis 22.078
With 10% fewer channelled: relative SE 2.296 %
Rough displacement energy: 15.0 eV
Upper displaced atoms per ion: 2667
Displaced fraction over depth 2R: 0.314 %
Rough sputter yield: 2.0 atoms/ion
Sputter recession: 4.00e-04 nm
all assertions hold
```
